# Choosing the Sherwood number and basis size for laminar tube deposition: verification in Python

```python
"""
Result under test: for laminar tube flow with a uniform wall concentration,
the fully developed Sherwood number based on DIAMETER and mixing-cup mean is
    Sh = lambda0^2 / 2 = 3.657   (negligible axial diffusion).
Eigenproblem, with s = (r/R)^2:
    4 (s phi')' + lambda^2 (1-s) phi = 0,  phi(1) = 0,  phi regular at s = 0.
Symbols: R radius, U mean speed, Dm diffusivity, Pe = 2 U R / Dm,
zeta = z/(R Pe), mu = lambda^2, Bi = surface rate constant * R / Dm.
K, M, N: diffusion, flow-weighted and plain overlap matrices.
Lengths are in cm and times in s unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eig, eigh, expm
from scipy.optimize import brentq
from scipy.special import eval_jacobi, jn_zeros, jv


def galerkin_matrices(size, wall_zero=True):
    """Polynomial basis; every integral is exact under Gauss quadrature."""
    x, weight = np.polynomial.legendre.leggauss(size + 4)
    s, weight = (x + 1) / 2, weight / 2
    a = 3 if wall_zero else 1
    values, slopes = [], []
    for j in range(size):
        p = eval_jacobi(j, a, 0, x)
        dp = (j + a + 1) * eval_jacobi(j - 1, a + 1, 1, x) if j else 0 * x
        values.append((1 - s) * p if wall_zero else p)
        slopes.append(-p + (1 - s) * dp if wall_zero else dp)
    b, db = np.array(values), np.array(slopes)
    K = 4 * (db * (weight * s)) @ db.T
    M = (b * (weight * (1 - s))) @ b.T
    N = (b * weight) @ b.T
    return K, M, N, b @ (weight * (1 - s)), b @ weight


def graetz(size):
    K, M, N, flow_int, area_int = galerkin_matrices(size)
    mu, vectors = eigh(K, M)
    return mu, 2 * (flow_int @ vectors) ** 2, vectors


def shoot(peclet=np.inf):
    """Radial integration; returns mu, Sh (mixing-cup), Sh (area mean)."""
    def end_values(mu):
        axial = (mu / peclet) ** 2

        def rhs(r, y):
            return [y[1] / r, -r * (mu * (1 - r * r) + axial) * y[0],
                    r * (1 - r * r) * y[0], r * y[0]]
        return solve_ivp(rhs, (1e-6, 1), [1, 0, 0, 0], method="DOP853",
                         rtol=1e-10, atol=1e-12).y[:, -1]
    mu = brentq(lambda m: end_values(m)[0], 2, 10, xtol=1e-11)
    _, gradient, flow_int, area_int = end_values(mu)
    return mu, -2 * gradient / (4 * flow_int), -2 * gradient / (2 * area_int)


def axial_diffusion(peclet, size=12):
    """Decay rate per radius and Sh with axial diffusion kept."""
    K, M, N, flow_int, area_int = galerkin_matrices(size)
    zero, one = np.zeros((size, size)), np.eye(size)
    rates, vectors = eig(np.block([[zero, one], [K, -peclet * M]]),
                         np.block([[one, zero], [zero, N]]))
    good = np.where((abs(rates.imag) < 1e-7) & (rates.real > 0))[0]
    pick = good[np.argmin(rates.real[good])]
    nu, v = rates[pick].real, vectors[:size, pick].real
    ratio = (area_int @ v) / (flow_int @ v)
    return nu, 0.5 * (nu * peclet + nu ** 2 * ratio)


def finite_surface_rate(biot, size=16):
    """Overall Sh, and gas-side Sh based on the actual wall concentration."""
    K, M, _, _, _ = galerkin_matrices(size, wall_zero=False)
    edge = np.array([eval_jacobi(j, 1, 0, 1.0) for j in range(size)])
    mu = eigh(K + 2 * biot * np.outer(edge, edge), M, eigvals_only=True)[0]
    overall = mu / 2
    return overall, 1 / (1 / overall - 1 / (2 * biot))


def finite_volume(zeta, cells=200):
    """Original balance from a uniform inlet; returns mean and local Sh."""
    face = np.linspace(0, 1, cells + 1)
    h = 1 / cells
    flow = np.diff(face ** 2 / 2 - face ** 4 / 4)
    link = face[1:-1] / h
    L = np.diag(np.r_[link, 2 / h] + np.r_[0, link])
    L -= np.diag(link, 1) + np.diag(link, -1)
    theta = expm(-zeta * L / flow[:, None]) @ np.ones(cells)
    mean = 4 * flow @ theta
    return mean, 2 * (2 / h * theta[-1]) / mean


def kummer(lam, s):
    return mp.exp(-lam * s / 2) * mp.hyp1f1(mp.mpf(1) / 2 - lam / 4, 1, lam * s)


# ---------- eigenvalue solver against independent solutions ----------
mu, B, vectors = graetz(20)
sh_inf = mu[0] / 2
roots = [float(mp.findroot(lambda q: kummer(q, 1), 4 * n + 8 / 3))
         for n in range(3)]
assert np.allclose(np.sqrt(mu[:3]), roots, rtol=1e-8)
mu_shot, sh_shot, sh_area_shot = shoot()
assert abs(mu_shot - mu[0]) < 1e-6 and abs(sh_shot - sh_inf) < 1e-6
_, _, _, flow_int, area_int = galerkin_matrices(20)
sh_area = sh_inf * 2 * (flow_int @ vectors[:, 0]) / (area_int @ vectors[:, 0])
assert abs(sh_area - sh_area_shot) < 1e-6
sizes = [1, 2, 3, 4, 6]
ladder = [graetz(n)[0][0] / 2 for n in sizes]
assert abs(ladder[0] - 4) < 1e-10
assert abs(ladder[1] - (20 - np.sqrt(800 / 3))) < 1e-10
assert all(np.diff(ladder) < 1e-10) and min(ladder) > roots[0]**2/2 - 1e-9


def mean_left(zeta):
    return B @ np.exp(-mu * zeta)


def local_sh(zeta):
    return 0.5 * (mu * B) @ np.exp(-mu * zeta) / mean_left(zeta)


# Tolerance: second-order radial grid with spacing 1/200.
fv_results = []
for zeta in (0.05, 0.125, 0.4):
    fv_mean, fv_sh = finite_volume(zeta)
    fv_results.append(fv_sh)
    assert abs(fv_mean / mean_left(zeta) - 1) < 1e-3
    assert abs(fv_sh / local_sh(zeta) - 1) < 1e-3
assert abs(fv_results[-1] / sh_inf - 1) < 1e-3

# ---------- limits and corrections ----------
j0 = jn_zeros(0, 1)[0]
assert abs(axial_diffusion(1e-3)[1] - j0 ** 4 / 8) < 2e-3
for test_pe in (5.0, 80.0):
    nu, sh_ax = axial_diffusion(test_pe)
    mu_ax, sh_direct, _ = shoot(test_pe)
    assert abs(nu * test_pe - mu_ax) < 1e-5 and abs(sh_ax - sh_direct) < 1e-5
assert abs(finite_surface_rate(1e-3)[1] - 48 / 11) < 3e-3
assert abs(finite_surface_rate(1e6)[0] - sh_inf) < 1e-4
K, M, N, _, _ = galerkin_matrices(12)
sh_plug = eigh(K, N, eigvals_only=True)[0]
assert abs(sh_plug - j0 ** 2) < 1e-7

# ---------- example: rough values for GaAs growth in hydrogen ----------
T, pressure_torr = 900.0, 760.0
R, U, Dm, nu_gas = 1.0, 100.0, 2.5, 6.5
fraction, lattice_nm = 1e-4, 0.565
mass_precursor, mass_h2 = 115.0, 2.016
pressure = pressure_torr * const.torr
Pe, Re = 2 * U * R / Dm, 2 * U * R / nu_gas
c_in = fraction * pressure / (const.k * T) * 1e-6
k_inf = sh_inf * Dm / (2 * R)
volume_per_ga = (lattice_nm * 1e-7) ** 3 / 4


def flux(z):
    zeta = z / (R * Pe)
    return local_sh(zeta) * Dm / (2 * R) * c_in * mean_left(zeta)


def growth(z):
    return flux(z) * volume_per_ga * 3600 * 1e4


wall_total = 2 * np.pi * R * quad(flux, 1, 30)[0]
gas_loss = np.pi * R**2 * U * c_in * (mean_left(1/(R*Pe))
                                     - mean_left(30/(R*Pe)))
assert abs(wall_total / gas_loss - 1) < 1e-7
zeta_1pc = brentq(lambda q: local_sh(q) / sh_inf - 1.01, 0.02, 0.5)
decay_length = R * Pe / mu[0]

# Sticking probability converted to a surface rate constant.
speed = np.sqrt(8 * const.k * T / (np.pi * mass_precursor * const.atomic_mass))
speed *= 100
surface = []
for sticking in (0.1, 0.001):
    ks = sticking / (1 - sticking / 2) * speed / 4
    Bi = ks * R / Dm
    overall, gas_side = finite_surface_rate(Bi)
    root = mp.findroot(lambda q: 2 * mp.diff(lambda s: kummer(q, s), 1)
                       + Bi * kummer(q, 1), np.sqrt(2 * overall))
    assert abs(float(root) ** 2 / 2 - overall) < 1e-6
    surface.append((sticking, ks, Bi, overall, gas_side))

# Slowest zero-net-flow disturbance in a uniform carrier: J2(alpha) = 0.
alpha = jn_zeros(2, 1)[0]
net_flow = quad(lambda r: r * (jv(0, alpha * r) - jv(0, alpha)), 0, 1)[0]
assert abs(net_flow) < 1e-10
flow_length = U * R ** 2 / (nu_gas * alpha ** 2)
delta_T, thermal_factor = 10.0, 1.0
density_change = fraction * (mass_precursor / mass_h2 - 1) + delta_T / T
grashof = const.g * 100 * density_change * (2 * R) ** 3 / nu_gas ** 2
rho = mass_h2 * const.atomic_mass * pressure / (const.k * T)
drop = 32 * rho * nu_gas * 1e-4 * U * 0.01 * 0.30 / (2 * R * 0.01) ** 2
knudsen = 3 * Dm / speed / (2 * R)

print("EIGENVALUE SOLVER (dimensionless)")
for n, value in zip(sizes, ladder):
    print(f"Sh with {n} trial functions: {value:.8f}")
print(f"Sh with 20 trial functions: {sh_inf:.8f}")
print(f"Sh from Kummer-function root: {roots[0]**2/2:.8f}")
print(f"Sh from wall gradient, shooting: {sh_shot:.8f}")
for n in range(3):
    print(f"n={n}: lambda={np.sqrt(mu[n]):.6f}, mu={mu[n]:.5f}, B={B[n]:.6f}")
print(f"Sh with radius as length: {sh_inf/2:.4f}")
print(f"Sh with area-mean concentration: {sh_area:.4f}")
print(f"Sh for plug flow: {sh_plug:.4f}")
print(f"finite-volume Sh at zeta=0.4: {fv_results[-1]:.5f}")
print("EXAMPLE INPUTS (rough)")
print(f"T={T:.0f} K, pressure={pressure_torr:.0f} Torr")
print(f"diameter={2*R:.1f} cm, mean speed={U:.0f} cm/s")
print(f"Dm={Dm:.1f} cm2/s, kinematic viscosity={nu_gas:.1f} cm2/s")
print(f"precursor fraction={fraction:.1e}, lattice={lattice_nm:.3f} nm")
print(f"precursor mass={mass_precursor:.0f} u, H2 mass={mass_h2:.3f} u")
print("EXAMPLE RESULTS")
print(f"Pe={Pe:.1f}, Re={Re:.1f}")
print(f"inlet precursor density: {c_in:.4e} cm^-3")
print(f"developed transfer coefficient: {k_inf:.4f} cm/s")
print(f"axial decay length: {decay_length:.3f} cm")
for z in (1.0, 5.0, 10.0, 20.0, 30.0):
    q = z / (R * Pe)
    print(f"z={z:.0f} cm: zeta={q:.4f}, Sh={local_sh(q):.4f}, "
          f"left={mean_left(q):.4f}, growth={growth(z):.3f} um/h")
print(f"Sh within 1%: zeta={zeta_1pc:.4f}, z={zeta_1pc*R*Pe:.2f} cm")
print(f"precursor fraction left there: {mean_left(zeta_1pc):.4f}")
print("NEGLECTED EFFECTS")
for test_pe in (Pe, 5.0, 1.0):
    nu, sh_ax = axial_diffusion(test_pe)
    print(f"axial diffusion, Pe={test_pe:.0f}: Sh={sh_ax:.5f}, "
          f"decay length={R/nu:.4f} cm")
print(f"zero-Pe limit of Sh: {j0**4/8:.4f}")
print(f"precursor mean thermal speed: {speed:.4e} cm/s")
for sticking, ks, Bi, overall, gas_side in surface:
    print(f"sticking={sticking:g}: ks={ks:.2f} cm/s, Bi={Bi:.3f}")
    print(f"  overall Sh={overall:.4f}, gas-side Sh={gas_side:.4f}")
print(f"slow-surface gas-side limit: {48/11:.4f}")
print(f"decay length of a disturbance in a uniform carrier flow: {flow_length:.3f} cm")
print(f"assumed temperature difference: {delta_T:.0f} K")
print(f"Grashof number: {grashof:.3f}, Gr/Re^2: {grashof/Re**2:.5f}")
print(f"thermal diffusion, factor {thermal_factor:.0f}: "
      f"relative size {thermal_factor*delta_T/T:.4f}")
print(f"pressure drop over 30 cm / pressure: {drop/pressure:.2e}")
print(f"Knudsen number (diameter): {knudsen:.2e}")
print("checks complete")
```

It prints:

```
EIGENVALUE SOLVER (dimensionless)
Sh with 1 trial functions: 4.00000000
Sh with 2 trial functions: 3.67006838
Sh with 3 trial functions: 3.65696416
Sh with 4 trial functions: 3.65679495
Sh with 6 trial functions: 3.65679346
Sh with 20 trial functions: 3.65679346
Sh from Kummer-function root: 3.65679346
Sh from wall gradient, shooting: 3.65679346
n=0: lambda=2.704364, mu=7.31359, B=0.819050
n=1: lambda=6.679031, mu=44.60946, B=0.097527
n=2: lambda=10.673380, mu=113.92103, B=0.032504
Sh with radius as length: 1.8284
Sh with area-mean concentration: 5.1540
Sh for plug flow: 5.7832
finite-volume Sh at zeta=0.4: 3.65678
EXAMPLE INPUTS (rough)
T=900 K, pressure=760 Torr
diameter=2.0 cm, mean speed=100 cm/s
Dm=2.5 cm2/s, kinematic viscosity=6.5 cm2/s
precursor fraction=1.0e-04, lattice=0.565 nm
precursor mass=115 u, H2 mass=2.016 u
EXAMPLE RESULTS
Pe=80.0, Re=30.8
inlet precursor density: 8.1544e+14 cm^-3
developed transfer coefficient: 4.5710 cm/s
axial decay length: 10.939 cm
z=1 cm: zeta=0.0125, Sh=5.6130, left=0.8123, growth=7.544 um/h
z=5 cm: zeta=0.0625, Sh=3.8728, left=0.5246, growth=3.361 um/h
z=10 cm: zeta=0.1250, Sh=3.6778, left=0.3287, growth=2.000 um/h
z=20 cm: zeta=0.2500, Sh=3.6570, left=0.1316, growth=0.796 um/h
z=30 cm: zeta=0.3750, Sh=3.6568, left=0.0527, growth=0.319 um/h
Sh within 1%: zeta=0.1101, z=8.80 cm
precursor fraction left there: 0.3669
NEGLECTED EFFECTS
axial diffusion, Pe=80: Sh=3.65749, decay length=10.9542 cm
axial diffusion, Pe=5: Sh=3.76729, decay length=0.8788 cm
axial diffusion, Pe=1: Sh=4.02735, decay length=0.4891 cm
zero-Pe limit of Sh: 4.1807
precursor mean thermal speed: 4.0706e+04 cm/s
sticking=0.1: ks=1071.21 cm/s, Bi=428.485
  overall Sh=3.6440, gas-side Sh=3.6596
sticking=0.001: ks=10.18 cm/s, Bi=4.073
  overall Sh=2.6260, gas-side Sh=3.8754
slow-surface gas-side limit: 4.3636
decay length of a disturbance in a uniform carrier flow: 0.583 cm
assumed temperature difference: 10 K
Grashof number: 3.104, Gr/Re^2: 0.00328
thermal diffusion, factor 1: relative size 0.0111
pressure drop over 30 cm / pressure: 4.20e-06
Knudsen number (diameter): 9.21e-05
checks complete
```
